# Random fcc alloy cells: energy scatter and its first finite-size correction

## The fact to be explained

Take 200000 periodic fcc cells of 64 sites, each filled with two kinds of atom by tossing a fair coin at every site. Let each nearest-neighbour bond contribute $-5$ meV if its ends are alike and $+5$ meV if they differ. The energy per site then scatters from cell to cell with a standard deviation of 1.530 meV. There are 384 bonds in a cell, and 384 independent contributions of $\pm5$ meV would give $5\sqrt{384}/64=1.531$ meV. Yet the bonds are not independent: 64 coins determine all of them, and each coin enters twelve bonds.

These notes derive the scatter for large and small cells, then the first correction that appears when the composition is held fixed. They end by sizing, within the same model, three effects that arise in a semiconductor alloy.

## Model and leading result

Let $s_i=+1$ if site $i$ holds atom A and $s_i=-1$ if it holds atom B. The energy of a cell of $N$ sites is

$$E=JQ,\qquad Q=\sum_{\langle ij\rangle}s_is_j ,$$

where each nearest-neighbour bond is counted once. Negative $J$ favours like neighbours. The occupations are independent with probability 1/2 each, so $\langle s_i\rangle=0$, while $s_i^2=1$. Assume for now that the twelve neighbours of a site are twelve different sites of the periodic cell. Each bond has two ends, so there are $12N/2=6N$ bonds.

It pays to treat arbitrary pair coefficients $w_{ij}$ at once. For $E=\sum_{i<j}w_{ij}s_is_j$ the mean is zero, and

$$\mathrm{Var}\,E=\sum_{i<j}\sum_{k<l}w_{ij}w_{kl}\langle s_is_js_ks_l\rangle .$$

There are three cases. If the two pairs are the same, the average is $\langle s_i^2s_j^2\rangle=1$. If they share one site, it is $\langle s_i^2s_js_l\rangle=\langle s_j\rangle\langle s_l\rangle=0$. If they share none, it is a product of four zero means. Hence

$$\mathrm{Var}\,E=\sum_{i<j}w_{ij}^2 .\tag{1}$$

Bonds that share a site are uncorrelated, and a variance needs no more than that. With $w_{ij}=J$ on $6N$ bonds, $\mathrm{Var}\,E=6NJ^2$, and division of the standard deviation by $N$ gives

$$\boxed{\sigma\equiv\mathrm{sd}(E/N)=|J|\sqrt{\frac{6}{N}}}\tag{2}$$

For $|J|=5$ meV and $N=64$ this is 1.531 meV per site, or 98.0 meV for the whole cell. Under the stated assumptions (2) has no correction in $1/N$. Enumeration of all 262144 occupations of a skewed 18-site cell with distinct neighbours gives $\mathrm{Var}\,Q=108.000$, which is $6\times18$.

**Very small cells.** If periodic images join the same two sites $m_{ij}$ times, then $w_{ij}=m_{ij}J$ and (1) requires $\sum m_{ij}^2$. In the $2\times2\times2$ primitive cell, opposite neighbours coincide. Each of the 8 sites has six different neighbours, each joined twice, so there are $8\times6/2=24$ pairs and $\mathrm{Var}\,Q=24\times2^2=96$. Formula (2) would imply 48. The true scatter is larger by $\sqrt2$.

**The meaning of $J$.** Equation (2) belongs to the $\pm1$ convention. If $J$ is instead the energy of an unlike bond and like bonds cost nothing, each bond contributes $J(1-s_is_j)/2$, and the scatter is halved to 0.765 meV. If $J$ is the energy of an A–A bond alone, put $n_i=(1+s_i)/2$ and expand:

$$J\sum_{\langle ij\rangle}n_in_j=\frac J4\left(6N+12S+Q\right),\qquad S=\sum_is_i .$$

The factor 12 arises because each site belongs to twelve bonds. $S$ has variance $N$. Its covariance with $Q$ vanishes, because every term contains an odd number of spins. The variance is therefore $J^2(144N+6N)/16$, and the scatter per site is $|J|\sqrt{150/(16N)}=1.914$ meV. Most of this comes from the composition, through $S$. The same 5 meV describes three different alloys in these three conventions.

## Shape of the distribution

The first sign that the bonds are not independent appears in the third moment. In $\langle Q^3\rangle$ a product of three bonds survives only if every site occurs an even number of times. A bond taken three times equals the bond itself and averages to zero. A bond taken twice leaves the third one, which also averages to zero. What remains is three different bonds that close into a triangle.

In fcc, each neighbour of a given site shares four further neighbours with it. A site thus belongs to $12\times4/2=24$ triangles, and the cell has $24N/3=8N$, provided that no extra triangles close through the periodic boundary. The 64-site cell has 512, as it should. Each triangle appears in $3!$ orders, so $\langle E^3\rangle=48NJ^3$ and

$$\text{skewness}=\frac{48NJ^3}{(6NJ^2)^{3/2}}=\mathrm{sign}(J)\,\frac{48}{6^{3/2}\sqrt N}.$$

For the example this is $-0.408$, and the random cells give $-0.398$. The longer tail lies at low energy when $J<0$. The reason is that the product of the three bonds of a triangle is $s_i^2s_j^2s_k^2=+1$: all three can be like bonds, but all three cannot be unlike. The skewness decays as $N^{-1/2}$, so the low-energy tail fades slowly as cells grow.

## First correction: composition held at one half

Independent draws let the composition vary. A supercell may instead be filled with exactly $N/2$ atoms of each kind, all such arrangements being equally likely. Then $S=0$ in every cell, and the occupations are weakly correlated.

**Correlations.** Let $c_2=\langle s_is_j\rangle$ for two different sites. From $S^2=0$,

$$0=N+N(N-1)c_2\quad\Rightarrow\quad c_2=-\frac1{N-1}.$$

Let $c_4=\langle s_is_js_ks_l\rangle$ for four different sites. Multiply $S=0$ by $s_is_js_k$ and average. The three terms of $S$ on the sites $i,j,k$ give $c_2$ each, and the other $N-3$ terms give $c_4$:

$$0=3c_2+(N-3)c_4\quad\Rightarrow\quad c_4=\frac{3}{(N-1)(N-3)} .$$

**Mean.** Each of the $6N$ bonds has mean $c_2$, so

$$\langle E/N\rangle=6Jc_2=-\frac{6J}{N-1}.\tag{3}$$

A site's own atom is missing from the pool that fills its neighbours, which makes unlike neighbours slightly too frequent. For $J=-5$ meV and $N=64$ the mean rises by $30/63=0.476$ meV.

**Variance.** Sort the $(6N)^2=36N^2$ ordered pairs of bonds. There are $6N$ pairs of equal bonds, with average 1. At each site $12\times11$ ordered pairs of different bonds meet, giving $132N$ pairs with average $c_2$. The remaining $36N^2-138N$ pairs share no site and have average $c_4$. Subtracting the squared mean,

$$\mathrm{Var}\,Q=6N-\frac{132N}{N-1}+\frac{3(36N^2-138N)}{(N-1)(N-3)}-\frac{36N^2}{(N-1)^2}.$$

Take out $6N$ and use the common denominator $(N-1)^2(N-3)$. The numerator is

$$(N-1)^2(N-3)-22(N-1)(N-3)+(18N-69)(N-1)-6N(N-3).$$

The coefficient of $N^3$ is 1, that of $N^2$ is $-5-22+18-6=-15$, that of $N$ is $7+88-87+18=26$, and the constant is $-3-66+69=0$. The numerator is thus $N(N^2-15N+26)=N(N-2)(N-13)$, and

$$\mathrm{Var}\,Q=6N\,\frac{N(N-2)(N-13)}{(N-1)^2(N-3)} .\tag{4}$$

For $N=18$ this gives 35.875, the value found by enumerating the half-and-half occupations of the 18-site cell. For $N=64$ it gives 320.97 in place of 384.

**Expansion.** Divide each bracket in (4) by $N$ and expand to first order in $1/N$. The numerator supplies $-2-13$ and the denominator supplies $+2+3$, so

$$\mathrm{Var}\,Q=6N\left[1-\frac{10}{N}+O(N^{-2})\right],\qquad
\sigma_{1/2}=|J|\sqrt{\frac6N}\left[1-\frac5N+O(N^{-2})\right].\tag{5}$$

At $N=64$ the first correction gives $1.531\times(1-5/64)=1.41$ meV. The full expression (4) gives 1.400 meV, a factor 0.914 below the free-composition value. At $N=18$ the bracket for the variance is $1-10/18=0.44$, whereas (4) gives $35.875/108=0.33$, so the expansion should not be used for cells that small.

**Origin of the 10.** Split the coefficient of every pair in $Q$ into its average over all pairs and a remainder. The average is $6N$ divided by $N(N-1)/2$, that is $12/(N-1)$. The uniform part of $Q$ depends on the spins through $S^2$ alone, and fixing the composition freezes it. By (1), its variance under free composition was

$$\frac{N(N-1)}2\left(\frac{12}{N-1}\right)^2=\frac{72N}{N-1},$$

which is a fraction $12/N$ of $6N$ to leading order. The remainder keeps $6N(N-13)/(N-1)$. Comparison with (4) shows that its variance is then multiplied by $N(N-2)/[(N-1)(N-3)]=1+2/N+\dots$ by the constraint. Together these give $-12+2=-10$. The zero of (4) at $N=13$ also becomes clear: there every site would neighbour every other, $Q$ would be a function of $S$ alone, and no scatter could survive at fixed $S$.

## Choosing a cell size

For free composition, a target scatter $\sigma_t$ requires $N=6(J/\sigma_t)^2$. With $\sigma_t=0.5$ meV this is 600 sites, and random 600-site cells do scatter by 0.499 meV. Alternatively one averages independent 64-site cells. Their number must be at least $(1.531/0.5)^2\approx9.4$, hence 10, and the mean then scatters by 0.484 meV.

At fixed composition there is a second consideration. The scatter of an average falls with the number of cells, but the shift (3) is the same in all of them and does not average out. Ten half-and-half cells of 64 sites have a statistical error of $1.400/\sqrt{10}=0.44$ meV and a systematic shift of 0.48 meV. In this pair model the shift is known and can be subtracted. Otherwise a larger cell reduces it, as $1/N$ for pair interactions of finite range.

## An illustration on the scale of In$_{0.5}$Ga$_{0.5}$As

In this alloy indium and gallium share an fcc sublattice, so 64 sites correspond to a 128-atom cell with the arsenic included. The value $J=-5$ meV is a round model parameter. Separated InAs and GaAs have like neighbours everywhere and energy $6J$ per cation, while the infinite random alloy has zero. The model's mixing energy is thus $-6J=30$ meV per cation, the rough size expected for this material. The scatter of a 64-cation cell is about 5% of it.

This agreement does not determine $J$. InAs and GaAs differ in lattice constant by 7%, and much of the real mixing energy is elastic energy that depends on the composition, not on which sites the atoms occupy. At fixed composition such energy is a constant and says nothing about neighbours. The real nearest-neighbour coefficient can even be positive, favouring unlike neighbours, and more distant pairs can matter too. The estimates below therefore show how to size three omissions in the model; they are not predictions for the alloy.

### Short-range order

Atoms that are mobile at the growth temperature $T$ do not arrange themselves at random. Weighting each arrangement by $e^{-\beta E}$, with $\beta=1/kT$, and expanding to first order in $\beta$ gives

$$\langle E\rangle_\beta=\frac{\langle Ee^{-\beta E}\rangle}{\langle e^{-\beta E}\rangle}\approx\langle E\rangle-\beta\left(\langle E^2\rangle-\langle E\rangle^2\right).$$

The energy per site therefore falls by $N\sigma^2/kT$. Since $\sigma^2\propto1/N$, this shift survives in an infinite crystal, where it is $6J^2/kT$ to this order. A larger random cell removes the scatter but not this error.

Take a rough growth temperature of 900 K, with $kT=77.56$ meV, and fixed composition. The first-order shift is $-64\times1.400^2/77.56=-1.62$ meV per site. Boltzmann reweighting of the random cells gives $-1.96$ meV, and an independent Monte Carlo run that exchanges atoms gives $-1.93$ meV. The shift exceeds the scatter of a single cell. These figures belong to the 64-site cell and are not converged in size. Exchange Monte Carlo at fixed composition gives about $-2.5$ meV for 216 sites and $-2.6$ meV for 512, and a large crystal reaches about $-2.7$ meV, well beyond the first-order $-6J^2/kT=-1.93$ meV.

First order falls short because the variance itself changes with temperature. Differentiating the weighted average gives $d\langle E\rangle/d\beta=-\mathrm{Var}_\beta E$ at every $\beta$. The scatter grows from 1.400 meV for random cells to 1.69 meV at 900 K by reweighting (1.64 meV by Monte Carlo). The Monte Carlo value is the more reliable of the two. Using the mean of the two end variances with it gives $-64\times\tfrac12(1.400^2+1.64^2)/77.56=-1.92$ meV, close to the full value.

The estimate presumes a mixed alloy. In mean field, with average spin $m$ and $p_\pm=(1\pm m)/2$, the free energy per site is

$$f=6Jm^2+kT\,(p_+\ln p_++p_-\ln p_-).$$

Its curvature at $m=0$ is $12J+kT$, which is positive above $12|J|/k=696$ K. At this level of theory 900 K lies in the mixed region.

### Strain from the buffer

Let the in-plane lattice constant be fixed by a (001) buffer matched to the mean composition, while the cell relaxes along the growth direction. For in-plane strain $\varepsilon$ and normal strain $\varepsilon_z$, the energy density is

$$u=\tfrac12C_{11}(2\varepsilon^2+\varepsilon_z^2)+C_{12}(\varepsilon^2+2\varepsilon\varepsilon_z).$$

Setting $\partial u/\partial\varepsilon_z=0$ gives $\varepsilon_z=-2C_{12}\varepsilon/C_{11}$. Insertion yields $u=B\varepsilon^2$ with $B=C_{11}+C_{12}-2C_{12}^2/C_{11}$. Rough constants of 100 and 50 GPa give $B=100$ GPa.

A cell with spin sum $S$ has a composition $S/(2N)$ away from one half. If the lattice constant varies linearly with composition, the strain has magnitude $\eta|S|/(2N)$. Here $\eta\approx0.070$ is the relative mismatch of InAs and GaAs. With volume $v\approx0.050$ nm³ per cation, the strain energy of the cell is

$$NvB\,\frac{\eta^2S^2}{4N^2}=\frac{vB\eta^2}{4N}\Big(N+2\sum_{i<j}s_is_j\Big).$$

With $vB\approx31$ eV, the mean is $vB\eta^2/(4N)\approx0.6$ meV per site. In addition every pair, near or far, gains the positive coefficient $vB\eta^2/(2N)\approx1.2$ meV. Equation (1) now applies to 384 neighbour pairs with $-5+1.2=-3.8$ meV and to the other $2016-384=1632$ pairs with 1.2 meV:

$$\sigma=\frac{\sqrt{384\times3.8^2+1632\times1.2^2}}{64}=1.39\ \text{meV}.$$

The buffer penalises departures from the mean composition, whereas negative $J$ rewards them, so the two partly cancel. This depends on the sign of $J$: with $J=+5$ meV the neighbour coefficient would be 6.2 meV, and the buffer would raise the scatter to 2.04 meV. At fixed half-and-half composition this strain term vanishes. Under free composition its mean per site falls as $1/N$, so the 0.6 meV belongs to the small periodic cell, not to a large film whose composition matches the buffer.

### Further pairs and what remains

Each site has six second neighbours, hence three such bonds per site, and (1) gives $\sigma^2=(6J^2+3J_2^2)/N$. An assumed $J_2=-1.5$ meV raises the scatter from 1.531 to 1.565 meV, about 2%.

Many-body terms and the long-range part of the internal relaxation are not sized here. A film also forms at a moving surface, so its order need not be that of bulk equilibrium at 900 K. The figure of 1.5 meV is thus the scatter of 64-site random cells for $|J|=5$ meV, not a predicted property of In$_{0.5}$Ga$_{0.5}$As. For a real alloy, measure the energies of several arrangements from the composition-weighted energies of the pure compounds, fit the pair coefficients to them, and test the fit on arrangements left out of it. If pairs suffice and the composition is free, those coefficients give the scatter through (1), provided the fit includes the uniform coefficient, proportional to $1/N$, that an energy quadratic in the composition places on every pair. A fit over near shells misses it, and a fit at fixed composition cannot determine it. In the buffer example a nearest-neighbour fit returns $-3.8$ meV and a scatter of $3.8\sqrt{6/64}=1.16$ meV in place of 1.39 meV. At fixed composition (1) does not apply; evaluate the fitted energy for random cells of that composition instead. Nor is the scatter the whole error of a computed mixing energy: at 900 K short-range order alone contributes about 1.9 meV in the 64-site cell of this model and about 2.7 meV in a large crystal. The numerical output below lists the values used, apart from the short-range-order shifts quoted for cells larger than 64 sites.

## Computed results

```
pair coefficient J: -5.0 meV
sites N: 64; bonds: 384; triangles: 512
scatter of E, formula: 98.0 meV per cell
scatter of E/N, formula: 1.531 meV per site
scatter of E/N, 200000 random cells: 1.530 meV
skewness, formula: -0.408; sampled: -0.398
mixing energy -6J: 30.0 meV per site
enumerated cell: 18 sites, 262144 states
  variance of bond sum, free composition: 108.000
  variance of bond sum, half and half: 35.875
  variance of A-A bond count: 168.750
  variance of unlike bond count: 27.000
8-site cell: variance 96.0, scatter over formula 1.414
N=64, |J| per unlike bond: scatter 0.765 meV
N=64, |J| per A-A bond: scatter 1.914 meV
N=27: scatter formula 2.357, sampled 2.339 meV
N=600: scatter formula 0.500, sampled 0.499 meV
target scatter: 0.5 meV; sites needed: 600
64-site cells to average: 10; scatter of mean: 0.484 meV
half and half, N=64: variance of bond sum 320.97
half and half: scatter 1.400 meV, ratio to free 0.914
half and half: mean energy 0.476 meV per site
second-neighbour J2: -1.5 meV; scatter with it: 1.565 meV
growth temperature: 900 K; kT: 77.56 meV
mean-field miscibility temperature: 696 K
order shift, first order: -1.62 meV per site
order shift, reweighted: -1.96 meV per site
order shift, Monte Carlo: -1.93 meV per site
thermal scatter, reweighted: 1.69 meV; Monte Carlo: 1.64 meV
lattice constants InAs, GaAs: 0.606, 0.565 nm
mean lattice constant: 0.5855 nm; mismatch: 0.0700
C11, C12, biaxial modulus: 100, 50, 100 GPa
volume per cation: 0.0502 nm^3
modulus times volume: 31319 meV
composition scatter, N=64: 0.0625
misfit strain scatter: 0.438 percent
mean strain energy: 0.600 meV per site
strain coefficient per pair: 1.200 meV
scatter of E/N with strain: 1.388 meV
```
